# Best fixed-rank pair amplitudes and their relation to pair natural orbitals

A perturbation or coupled-cluster calculation of a reaction barrier uses, for every pair of occupied orbitals $i,j$, a matrix of double-excitation amplitudes $T^{ij}_{ab}$ over the virtual orbitals $a,b$. This problem asks how well such a matrix can be compressed, and what the compression does to energies and energy differences.

**Conventions.** The reference is a closed-shell Hartree–Fock determinant with real orthonormal orbitals, and there are $n$ virtual orbitals. Amplitudes obey $T^{ji}=(T^{ij})^{\mathsf T}$, and pair labels are dropped where one pair is meant. The inner product is $\langle X,Y\rangle=\mathrm{tr}(X^{\mathsf T}Y)$, with norm $\|X\|^2=\sum_{ab}X_{ab}^2$. Always $P$ is an orthogonal projector and $Q=1-P$. The symmetric and antisymmetric parts of $T$ are $S=(T+T^{\mathsf T})/2$ and $A=(T-T^{\mathsf T})/2$. The pair weight is $w=2-\delta_{ij}$.

**Example.** The molecule is CaF$_2$ with both bonds fixed at 2.00 Å, treated by second-order perturbation theory (MP2) in the def2-SVP basis. With the core frozen there are 12 active occupied orbitals, hence $12\cdot13/2=78$ pairs, and 33 virtual orbitals.

## (a) The best matrix of rank $r$

Write $T=\sum_k\sigma_k u_kv_k^{\mathsf T}$ with $\sigma_1\ge\sigma_2\ge\dots\ge0$ and orthonormal sets $u_k$, $v_k$. Prove that $T_r=\sum_{k\le r}\sigma_ku_kv_k^{\mathsf T}$ minimises $\|T-B\|$ over all $B$ of rank at most $r$. When is the minimiser unique?

**Solution.** Let $B$ have rank $s\le r$ and let $P$ project on its row space, so that $BP=B$. Then
$$T-B=(TP-B)+TQ .$$
The first term has the form $XP$. Since $\langle XP,TQ\rangle=\mathrm{tr}(PX^{\mathsf T}TQ)=\mathrm{tr}(QPX^{\mathsf T}T)=0$, the two terms are orthogonal and
$$\|T-B\|^2=\|TP-B\|^2+\|TQ\|^2\ge\|TQ\|^2=\|T\|^2-\mathrm{tr}(PG),\qquad G=T^{\mathsf T}T .$$

It remains to bound $\mathrm{tr}(PG)$. The eigenvalues of $G$ are $g_k=\sigma_k^2$, with eigenvectors $v_k$. Put $p_k=v_k^{\mathsf T}Pv_k=\|Pv_k\|^2$. Then $0\le p_k\le1$, $\sum_kp_k=\mathrm{tr}P=s$ and $\mathrm{tr}(PG)=\sum_kg_kp_k$. Because the $g_k$ decrease,
$$\sum_{k\le r}g_k-\sum_kg_kp_k=\sum_{k\le r}g_k(1-p_k)-\sum_{k>r}g_kp_k$$
$$\ge g_r\Big(r-\sum_{k\le r}p_k\Big)-g_{r+1}\sum_{k>r}p_k=g_r(r-s)+(g_r-g_{r+1})\sum_{k>r}p_k\ge0 .$$
The last equality uses $\sum_{k\le r}p_k=s-\sum_{k>r}p_k$. Hence
$$\|T-B\|^2\ge\sum_{k>r}\sigma_k^2=\|T-T_r\|^2 ,$$
which proves the claim.

If $\sigma_r>\sigma_{r+1}$, equality requires $s=r$ and $p_k=0$ for $k>r$. Then $P$ projects on $v_1,\dots,v_r$, and $B=TP=T_r$ is unique. If $\sigma_r=\sigma_{r+1}>0$, vectors in the degenerate space can be exchanged without changing the error, so the minimiser is not unique. If $\sigma_r=0$, $T$ itself has rank below $r$, the least error is zero, and $B=T$ is the only minimiser.

The bound on $\mathrm{tr}(PG)$ used nothing about $G$ except that it is symmetric and non-negative. It will be called the trace bound.

## (b) The pair density

Pair natural orbitals (PNOs) are the eigenvectors of
$$D=\tilde T^{\mathsf T}T+\tilde TT^{\mathsf T},\qquad \tilde T=\frac{4T-2T^{\mathsf T}}{1+\delta_{ij}} ,$$
and the eigenvalues $n_1\ge n_2\ge\dots$ are their occupations. Express $D$ through $S$ and $A$, interpret its trace, and show that for $i=j$ the PNOs can be chosen as singular vectors of $T$.

**Solution.** For $i\ne j$, $\tilde T=4(S+A)-2(S-A)=2S+6A$, so $\tilde T^{\mathsf T}=2S-6A$. The two products are
$$\tilde T^{\mathsf T}T=(2S-6A)(S+A)=2S^2+2SA-6AS-6A^2,$$
$$\tilde TT^{\mathsf T}=(2S+6A)(S-A)=2S^2-2SA+6AS-6A^2 .$$
The mixed terms cancel in the sum. With $S^2=SS^{\mathsf T}$ and $-A^2=AA^{\mathsf T}$ this gives $4SS^{\mathsf T}+12AA^{\mathsf T}$. For $i=j$, $T$ is symmetric, $A=0$, and the denominator halves the result. Both cases are
$$D=2w\,(SS^{\mathsf T}+3AA^{\mathsf T}) .$$

The factor 3 comes from spin. An opposite-spin excitation has amplitude $T_{ab}$, and a same-spin one has $T_{ab}-T_{ba}$. Per ordered pair, opposite spins contribute $\|T\|^2$ to the squared norm of the first-order wavefunction. The two same-spin cases, counted over distinct determinants, contribute $2\cdot\frac14\sum_{ab}(T_{ab}-T_{ba})^2=2\|A\|^2$. Since $\|T\|^2=\|S\|^2+\|A\|^2$, the total is $\|S\|^2+3\|A\|^2$. Therefore $\mathrm{tr}D$ is twice the pair's contribution to the squared norm.

For $i=j$, $D=2T^2$. The PNOs can be chosen as eigenvectors of the symmetric matrix $T$, whose eigenvalues are $\pm\sigma_k$. Then $n_k=2\sigma_k^2$ and $PTP=T_r$: PNO truncation is singular-vector truncation.

In the example at an F–Ca–F angle of 100°, the diagonal pair with the largest total occupation has $\|T\|^2=2.950\times10^{-3}$ and leading singular values 0.03579, 0.02835, 0.02815 and 0.00553. Their squares add to $2.908\times10^{-3}$, leaving about $4.3\times10^{-5}$, or 1.4% of $\|T\|^2$. Direct numerical minimisation over rank-4 matrices, started from random matrices, and projection on four PNOs both give the same error, $4.2546\times10^{-5}$.

For $i\ne j$ the left and right singular vectors generally differ, whereas the PNOs form one common set for both electrons. The theorem of part (a) then does not by itself make PNOs optimal.

## (c) How good is a common PNO domain?

For a domain of dimension $r$ with projector $P$, define the weighted loss
$$L(P)=2w\left(\|S-PSP\|^2+3\|A-PAP\|^2\right),$$
twice the squared norm of the lost part of the pair function. Compare $L$ for the $r$ leading PNOs with the best possible value.

**Solution.** Let $M$ be $S$ or $A$. From $M=QM+PMP+PMQ$,
$$M-PMP=QM+PMQ .$$
These terms are orthogonal because $QP=0$. Moreover $\|PMQ\|\le\|MQ\|=\|QM^{\mathsf T}\|=\|QM\|$, as $M^{\mathsf T}=\pm M$. Thus
$$\|QM\|^2\le\|M-PMP\|^2\le2\|QM\|^2 .$$
Adding the two parts with their weights, and using $\|QM\|^2=\mathrm{tr}(QMM^{\mathsf T})$, gives
$$\mathrm{tr}(QD)\le L(P)\le2\,\mathrm{tr}(QD).$$

By the trace bound applied to $D$, $\mathrm{tr}(QD)\ge d_r=\sum_{k>r}n_k$ for every $r$-dimensional domain, and the leading PNOs attain $d_r$. For any competitor $P'$,
$$L(P_{\rm PNO})\le2d_r\le2L(P') .$$
The PNO domain therefore minimises the one-sided loss $\mathrm{tr}(QD)$, and its two-sided loss is at most twice the best. For $i=j$, with the PNOs chosen as eigenvectors of $T$, $P_{\rm PNO}$ commutes with $T$, so $PTQ=0$ and $L=d_r$: there it is optimal.

A limiting case shows the cost of a common domain. Let $T=\sigma uv^{\mathsf T}$ with $u\perp v$. One singular pair represents $T$ without error. But $SS^{\mathsf T}=AA^{\mathsf T}=\frac{\sigma^2}{4}(uu^{\mathsf T}+vv^{\mathsf T})$, so $D=4\sigma^2(uu^{\mathsf T}+vv^{\mathsf T})$ and there are two equally occupied PNOs. Keeping $u$ alone gives $PTP=0$ and $L=8\sigma^2=2d_1$. Two PNOs restore $T$ fully. In general, a domain containing both the left and the right singular vectors of $T_r$ needs at most $2r$ orbitals. Its unweighted error is no larger than that of $T_r$, because $PTP$ is the nearest matrix to $T$ of the form $PXP$, and $T_r$ has that form.

In the example, take the pair $i\neq j$ with the largest $\|A\|$ at 100°. It has $\|T\|^2=1.061\times10^{-3}$. At rank 4 the singular-vector error is $1.36\times10^{-5}$ (1.3%), while projection on four PNOs leaves $3.06\times10^{-4}$ (29%). In the weighted measure, $d_4=6.81\times10^{-4}$ and $L=1.264\times10^{-3}$, within the limit $2d_4=1.363\times10^{-3}$. A numerical search over common domains, started from the PNOs and from ten random domains, lowered $L$ by a factor of merely 1.0001. The search does not prove a global minimum. Suppose, however, that the value found is the minimum. For $i\ne j$ the weights give $L\le12\|T-PTP\|^2$, so every common domain of four orbitals then has an unweighted error of at least $1.264\times10^{-3}/12=1.05\times10^{-4}$. This is more than seven times the singular-vector error, so no choice of common domain could close the gap.

## (d) From amplitudes to energies

For canonical MP2, let $K_{ab}=(ia|jb)$ and $\Delta_{ab}=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j>0$, so that $T_{ab}=-K_{ab}/\Delta_{ab}$. Bound the pair-energy error when the amplitudes are solved again within the PNO domain.

**Solution.** The Hylleraas functional is $2\langle\Psi_1|V|0\rangle+\langle\Psi_1|H_0-E_0|\Psi_1\rangle$, with $V$ the perturbation and $|0\rangle$ the reference determinant. For trial amplitudes $X$ with parts $S_X,A_X$, the spin weights of part (b) turn it into
$$E[X]=w\sum_{ab}\left[2S_XS_K+\Delta S_X^2+3\left(2A_XA_K+\Delta A_X^2\right)\right]_{ab},$$
where products are taken element by element. As $\Delta_{ab}=\Delta_{ba}$, $S_K=-\Delta S$ and $A_K=-\Delta A$. Completing the squares, $\Delta S_X^2-2\Delta S_XS=\Delta(S_X-S)^2-\Delta S^2$ and likewise for $A$, gives
$$E[X]-E[T]=w\sum_{ab}\Delta_{ab}\left[(S_X-S)^2+3(A_X-A)^2\right]_{ab}\ge0 .$$

Solving again in a domain means minimising $E[X]$ over $X=PXP$. The minimum cannot exceed the value at $X=PTP$. There the sum without $\Delta$ equals $L/2$, so the PNO error is at most $\Delta_{\max}L/2\le\Delta_{\max}d_r$. Conversely, no $X$ in any domain is closer to $T$ than $PTP$, so every error is at least $\Delta_{\min}L/2\ge\Delta_{\min}d_r/2$. Hence
$$\tfrac12\Delta_{\min}d_r\le\delta E_{\rm best}\le\delta E_{\rm PNO}\le\Delta_{\max}d_r .$$

The energy error is thus controlled by discarded occupation, but the best domain for the norm need not be best for the energy. Take $i=j$, $\varepsilon_i=0$, two virtual orbitals at 13.606 and 40.817 eV, and $T=\mathrm{diag}(-0.10,-0.09)$. Omitting orbital $a$ costs $2\varepsilon_aT_{aa}^2$. Keeping the larger amplitude costs $81.63\times0.0081=0.661$ eV; keeping the smaller one costs $27.21\times0.01=0.272$ eV. The norm ignores the higher denominator of the second orbital.

The lower bound loses its value when $\Delta_{\min}$ approaches zero. The upper bound still holds for any positive $\Delta_{\min}$, but it only compares with untruncated MP2, which itself fails in that limit. Localised occupied orbitals have off-diagonal Fock elements that couple the pairs, so this pair-by-pair energy bound does not carry over; parts (a) to (c) do. If MP2 PNOs are used for other amplitudes $T'$, such as coupled-cluster ones, the triangle inequality gives
$$\|T'-PT'P\|\le\|T-PTP\|+\|T'-T\| ,$$
since removing $PXP$ from $X$ cannot increase its norm. Optimality for $T$ is not optimality for $T'$.

## (e) An energy difference in CaF$_2$

Bend the molecule from 180° to 100° with the bonds held fixed. This energy difference stands in for a barrier, though 100° is not a saddle point and 180° is not the minimum: at the same bond length the MP2 energy is about 13 meV lower at 160°. How does PNO truncation affect it?

**Solution.** Hartree–Fock gives 0.4616 eV. The correlation energies are −13.7241 eV at 180° and −13.7981 eV at 100°, so the full MP2 value is
$$0.4616+(-13.7981+13.7241)=0.3876\ \text{eV}=37.4\ \text{kJ/mol}.$$

By part (d), truncation raises both energies, by $e_{180}$ and $e_{100}$. The error of the difference, $e_{100}-e_{180}$, therefore cannot exceed the larger of the two in size. The results, in meV relative to untruncated MP2 in the same basis, are:

| PNOs kept per pair | $e_{180}$ | $e_{100}$ | difference |
|---|---:|---:|---:|
| 10 | 1083 | 1243 | +160 |
| 20 | 20.1 | 66.5 | +46.4 |
| $n_k>10^{-5}$ | 118.9 | 151.2 | +32.3 |
| $n_k>10^{-6}$ | 14.4 | 15.0 | +0.5 |
| $n_k>10^{-7}$ | 2.0 | 2.0 | +0.02 |

The threshold $10^{-6}$ keeps on average 15.6 and 18.3 PNOs per pair, fewer than the fixed rank of 20, yet its errors are smaller. For a given total number of PNOs, the summed discarded occupation is least when the largest occupations of all pairs together are kept, and a common threshold does this. Fixed rank spends orbitals on weak pairs. The summed upper bounds at this threshold are 44 and 46 meV, about three times the actual errors. Cancellation between the structures is good here at $10^{-6}$ but poor at $10^{-5}$, so it cannot be presumed. The value +0.5 meV should be read only as a size. At 180° some occupied orbitals are degenerate, and the table uses those adapted to the Cartesian axes. Choosing them differently within each degenerate pair changes $e_{180}$, and with it the difference: by up to about half a meV at $10^{-6}$, by about 0.1 meV at $10^{-7}$, by about $\pm5$ meV at $10^{-5}$, and by about 7 and 30 meV at ranks 20 and 10.

The choice of orbitals matters greatly. At 100°, ten PNOs per pair lose 1.24 eV, or 9% of the correlation energy; the ten lowest canonical virtual orbitals lose 13.24 eV, or 96%.

Localising the occupied orbitals shortens the expansions further. An orthogonal rotation of the occupied orbitals leaves the total virtual occupation, 0.24567 electrons, unchanged but redistributes it among pairs. At 100° and a threshold of $10^{-6}$, the mean number of PNOs falls from 18.3 to 9.7, while the discarded occupation is similar, $1.83\times10^{-4}$ against $1.69\times10^{-4}$ electrons. These values are for Boys localisation. Carried to the best optimum found, it gives a mean of about 9.8 and a discarded occupation of about $1.7\times10^{-4}$ from canonical and from random starting orbitals alike; an optimiser that stops at a poorer stationary point can give means from about 9 to 11. No localised-orbital energy was computed.

**Beside the real case.** CaF$_2$ molecules occur in the vapour used to deposit fluoride films. At a rough source temperature of 1500 K, $kT=129$ meV, so the bending energy is about $3kT$. Real molecules do not keep their bonds rigid: relaxing them at both angles changes the bending energy by about −7 meV. (A parabola through bond lengths 0.05 Å apart gives −5.2 meV, because it neglects anharmonicity.) Replacing MP2 by CCSD(T) in the same basis changes it by +3.7 meV, and the larger def2-TZVP basis at MP2 level by +5.2 meV. That small shift does not mean the basis is converged: def2-TZVPD changes the MP2 value by about +20 meV and def2-QZVP by about +40 meV, so 0.3876 eV is a def2-SVP number, uncertain by some 10% from the basis alone. The truncation error at $10^{-6}$ is well below each of these and changes a Boltzmann factor by less than 1%. At $10^{-5}$ it would exceed all of them but the def2-QZVP shift, and change that factor by about 22%. Vibrational free energy, relativity and remaining basis-set error are not included. A bond-breaking barrier may depend more strongly on the level of theory than this bend. Since cancellation of truncation errors cannot be presumed there either, the threshold should be converged on the energy difference itself. The numerical output gives the remaining values.

## Values computed for the example and the checks

```
Virtual orbitals: 33  pairs: 78
Bond length: 2.00 angstrom; angles: 180 and 100 degrees
Diagonal pair, singular values 1-6 (no unit):
  0.03579 0.02835 0.02815 0.00553 0.00412 0.00396
  squared norm of T: 2.950233e-03
  rank-4 SVD squared error: 4.254601e-05
  direct minimum found: 4.254601e-05
  PNO projection squared error: 4.254601e-05
Mixed pair, singular values 1-6 (no unit):
  0.01899 0.01875 0.01792 0.00373 0.00357 0.00066
  squared norm of T: 1.060946e-03
  rank-4 SVD squared error: 1.362489e-05
  direct minimum found: 1.362489e-05
  PNO projection squared error: 3.060517e-04
Mixed pair, discarded occupation d_4: 6.813518e-04
  weighted PNO loss: 1.263879e-03
  best common-domain loss found: 1.263813e-03
  ratio PNO/best found: 1.0001
Toy virtual energies (eV): 13.606 40.817
Toy amplitudes (no unit): [-0.1  -0.09]
  error keeping larger amplitude: 661.2 meV
  error keeping smaller amplitude: 272.1 meV
Correlation energy 180: -13.7241 eV
Correlation energy 100: -13.7981 eV
Bending energy HF/SVP: 0.4616 eV
Bending energy MP2/SVP: 0.3876 eV = 37.40 kJ/mol
PNO errors in meV: 180 deg, 100 deg, bending energy
  rank 5: 3439.372, 3688.777, +249.405
  rank 10: 1082.965, 1243.302, +160.337
  rank 20: 20.108, 66.458, +46.350
  cut 1e-05: 118.894, 151.242, +32.348
    mean PNOs 10.9, 12.8; bounds 381.65, 469.03 meV
  cut 1e-06: 14.439, 14.973, +0.534
    mean PNOs 15.6, 18.3; bounds 44.15, 46.11 meV
  cut 1e-07: 1.978, 1.998, +0.021
    mean PNOs 20.9, 23.9; bounds 4.29, 4.37 meV
Lowest 10 canonical virtuals, 100 deg: 13239.4 meV error
Total virtual occupation, 100 deg: 0.24567 electrons
  canonical, cut 1e-06: mean PNOs 18.3, lost 1.83e-04 electrons
  localised, cut 1e-06: mean PNOs 9.7, lost 1.69e-04 electrons
kT at 1500 K: 129.3 meV
Parabola bond minima: 2.012, 1.978 angstrom
Shift of bending energy; Boltzmann factor exp(-shift/kT)
  CCSD(T)-MP2, SVP: +3.74 meV; 0.9715
  TZVP-SVP, MP2: +5.19 meV; 0.9606
  bond relaxation: -5.24 meV; 1.0414
  PNO cut 1e-06: +0.53 meV; 0.9959
```
